\section*{Electronegativity, electron affinity and charge transfer between F⁻ and Cl}

\section*{Question}

I am modelling an etching plasma that contains both fluorine and chlorine, and I need to decide what happens when a fluoride ion meets a chlorine atom:
\begin{equation}
\mathrm{F^- + Cl \;\longrightarrow\; F + Cl^-}.
\end{equation}
Fluorine is the more electronegative element, so I assumed that F$^-$ keeps its electron and that this reaction costs energy. Is that right? How large is the energy change, and does it matter at the gas temperature of a plasma?

\section*{Answer}

The reaction releases energy, about $0.2$ eV. The quantity that decides this is the electron affinity, and chlorine has the larger one. Electronegativity answers a different question.

\subsection*{The energy balance}

Define the electron affinity of an atom X as
\begin{equation}
A(\mathrm X)=E(\mathrm X)-E(\mathrm X^-),
\end{equation}
with all species free and in their ground states. It is positive when the anion is bound, and it is then the least energy that removes the extra electron. Split the reaction into two steps:
\begin{align}
\mathrm{F^-}&\to\mathrm{F}+e^-, &\Delta E_1&=+A(\mathrm F),\\
\mathrm{Cl}+e^-&\to\mathrm{Cl^-}, &\Delta E_2&=-A(\mathrm{Cl}).
\end{align}
The free electron cancels in the sum. The energy released is therefore
\begin{equation}
D=-(\Delta E_1+\Delta E_2)=A(\mathrm{Cl})-A(\mathrm F).
\end{equation}
Computed affinities give
\begin{equation}
D=3.618-3.420=0.198\ \text{eV}\approx 0.20\ \text{eV},
\end{equation}
or about 19 kJ/mol.

These affinities come from coupled-cluster theory with single, double and perturbative triple excitations, CCSD(T), for the valence electrons. They include a correction for the finite basis and estimates of relativistic effects. Correlation of the core electrons and higher excitations are left out. The basis correction moves the difference from 0.194 to 0.218 eV, and relativity brings it back to 0.198 eV, so the second decimal is uncertain. A separate calculation of the detachment energies directly from the anions (EOM-CCSD, without triple excitations) gives a difference of 0.28 eV. The size differs, but the sign is the same.

\subsection*{What electronegativity measures instead}

Electronegativity describes how an atom draws electrons towards itself in a bond. No bond is made or broken here. To compare it with the affinity, use Mulliken's atomic definition, which also contains the ionization energy $I$:
\begin{equation}
\chi=\frac{I+A}{2},\qquad \eta=I-A.
\end{equation}
Subtracting half of $\eta$ from $\chi$ removes $I$:
\begin{equation}
\chi-\frac{\eta}{2}=\frac{I+A}{2}-\frac{I-A}{2}=A.
\end{equation}
A larger $\chi$ thus implies a larger $A$ if $\eta$ is the same, but $\eta$ differs between the two atoms. Before relativistic corrections the values are, in eV,
\begin{center}
\begin{tabular}{lcccc}
 & $I$ & $A$ & $\chi$ & $\eta$\\
F & 17.31 & 3.45 & 10.38 & 13.86\\
Cl & 12.77 & 3.67 & 8.22 & 9.10
\end{tabular}
\end{center}
Fluorine leads in $\chi$ because its ionization energy is so much larger. For the affinities,
\begin{align}
A(\mathrm{Cl})-A(\mathrm F)
&=\frac{\eta(\mathrm F)-\eta(\mathrm{Cl})}{2}-\bigl[\chi(\mathrm F)-\chi(\mathrm{Cl})\bigr]\\
&=2.383-2.164\approx0.22\ \text{eV}.
\end{align}
The values of $I$ come from a simpler method (second-order perturbation theory, MP2), but an error in $I$ enters both terms equally and cancels. This is an accounting of the result, not an independent derivation of it.

\subsection*{Why $\eta$ is larger for fluorine}

A simple model keeps the orbitals of the anion fixed while electrons are removed. Start from the configuration $p^4$ with two spin-down electrons missing, one from $p_x$ and one from $p_y$. Let $u_x$ and $u_y$ be the energies of adding either electron alone. Adding both also brings in their mutual Coulomb repulsion $J$, reduced by the exchange integral $K_{\rm x}$ because their spins are parallel:
\begin{align}
E(p^5)&=E(p^4)+u_x=E(p^4)+u_y,\\
E(p^6)&=E(p^4)+u_x+u_y+J-K_{\rm x}.
\end{align}
The two forms of $E(p^5)$ agree by symmetry. Hence
\begin{align}
\eta_{\rm frozen}
&=\bigl[E(p^4)-E(p^5)\bigr]-\bigl[E(p^5)-E(p^6)\bigr]\\
&=E(p^4)+E(p^6)-2E(p^5)=J-K_{\rm x}.
\end{align}
In this model $\eta$ is the repulsion between two electrons of the same shell. It is 18.9 eV for fluorine and 11.1 eV for chlorine. The root-mean-square radii of the $p$ orbitals in the anions are 79 and 120 pm. If an orbital is stretched by a factor $\lambda$ without changing its shape, every distance in $1/r_{12}$ grows by $\lambda$, so $J-K_{\rm x}$ falls as $1/\lambda$. The radii give $\lambda=1.52$, while the repulsions differ by a factor of 1.70. Size accounts for much of the difference, but the two shells are not rescaled copies of each other. The frozen values also exceed the computed $\eta$, so the model explains the trend and not the full values.

\subsection*{Orbital energies give the wrong order}

The same frozen-orbital picture cannot be used to rank the affinities. Its detachment energy is minus the energy of the highest occupied orbital of the anion:
\begin{center}
\begin{tabular}{lccc}
(eV) & F & Cl & Cl $-$ F\\
frozen orbitals & 4.92 & 4.09 & $-0.83$\\
relaxed Hartree--Fock & 1.20 & 2.38 & $+1.19$\\
CCSD(T), same basis & 3.31 & 3.51 & $+0.19$
\end{tabular}
\end{center}
When the neutral atom is allowed to adjust its orbitals, separately for spin-up and spin-down electrons, its energy falls, and so does the cost of detachment. The drop is 3.73 eV for fluorine and 1.71 eV for chlorine, which reverses the order. Electron correlation then raises the affinities by 2.12 and 1.13 eV and closes most of the gap. The final 0.2 eV is a small remainder of large, competing effects, which is why a one-electron argument is unreliable here.

\subsection*{The fine-structure correction}

The neutral atoms have one hole in a $p$ shell, with $L=1$ and $S=1/2$. For a hole the spin-orbit energy is $-\zeta\,\mathbf L\cdot\mathbf S$ with $\zeta>0$ and $\mathbf L,\mathbf S$ in units of $\hbar$, and
\begin{equation}
\mathbf L\cdot\mathbf S=\tfrac12\bigl[J'(J'+1)-L(L+1)-S(S+1)\bigr]
=\begin{cases}\tfrac12,&J'=\tfrac32,\\-1,&J'=\tfrac12,\end{cases}
\end{equation}
where $J'$ is the total angular momentum. The ground level, $J'=3/2$, lies $\zeta/2$ below the average, and the splitting is $\Delta=3\zeta/2$. The closed-shell anion has no such first-order shift, so each affinity falls by $\zeta/2$. With estimated $\zeta$ of 0.032 eV for F and 0.061 eV for Cl, $D$ falls by $(0.061-0.032)/2\approx0.015$ eV.

\subsection*{What 0.2 eV does at the gas temperature}

Let $k_f$ and $k_r$ be the forward and reverse rate coefficients. In equilibrium the two rates balance:
\begin{equation}
k_f\,n_{\mathrm{F^-}}n_{\mathrm{Cl}}=k_r\,n_{\mathrm F}\,n_{\mathrm{Cl^-}}
\quad\Rightarrow\quad
K=\frac{k_f}{k_r}=\frac{n_{\mathrm F}\,n_{\mathrm{Cl^-}}}{n_{\mathrm{F^-}}\,n_{\mathrm{Cl}}}.
\end{equation}
In an ideal gas each density is proportional to $m^{3/2}q\,e^{-E/k_BT}$, where $q$ counts the thermally occupied electronic states relative to the ground level. The mass factors cancel apart from the electron's tiny mass. The anions have $q=1$. For the atoms, the levels hold $2J'+1=4$ and 2 states, so
\begin{equation}
K=\frac{q_{\mathrm F}}{q_{\mathrm{Cl}}}\,e^{D/k_BT},\qquad q=4+2e^{-\Delta/k_BT}.
\end{equation}
At 500 K, $k_BT=0.0431$ eV. The splittings of 0.048 and 0.092 eV give $q_{\mathrm F}=4.66$ and $q_{\mathrm{Cl}}=4.24$, hence
\begin{equation}
K=\frac{4.66}{4.24}\,e^{0.198/0.0431}\approx1.10\times99\approx1.1\times10^{2}.
\end{equation}
At 300 K, $K$ is about $2\times10^3$; at 1000 K it is about 11. Within this two-level description both $q$ tend to 6 at high temperature and $K$ tends to 1. The exponential also magnifies errors: 0.03 eV in $D$ changes $K$ at 500 K by a factor of 2.

The ratio $k_f/k_r$ holds even when the densities are not in equilibrium, provided that the velocities and fine-structure levels are thermal at one temperature $T$. It does not give $k_f$ itself. An exothermic charge transfer can still be slow, because the electron must actually change atoms during the collision.

The reverse reaction is possible if the collision supplies $D$. Let Cl$^-$ with kinetic energy $E_{\rm lab}=\tfrac12m_{\mathrm{Cl}}v^2$ strike F at rest, both in their ground states. The centre of mass moves at $V=m_{\mathrm{Cl}}v/(m_{\mathrm F}+m_{\mathrm{Cl}})$, and its kinetic energy must survive the collision. What remains is
\begin{equation}
E_{\rm lab}-\tfrac12(m_{\mathrm F}+m_{\mathrm{Cl}})V^2
=E_{\rm lab}\,\frac{m_{\mathrm F}}{m_{\mathrm F}+m_{\mathrm{Cl}}}\ \ge\ D,
\end{equation}
so that
\begin{equation}
E_{\rm lab}\ge 0.198\times\frac{18.998+35.450}{18.998}\approx0.57\ \text{eV}.
\end{equation}

\subsection*{Comparison with a real discharge}

Gas temperatures of a few hundred to about 1000 K, an electron temperature near 3 eV and an electron density near $10^{16}\ \mathrm{m^{-3}}$ are rough values for low-pressure halogen plasmas. Under these conditions screening by the electrons alone shifts the energy of an ion by about $10^{-5}$ eV. The colder ions screen more strongly and can raise this to about $10^{-4}$ eV, or to about $4\times10^{-4}$ eV at 500 K if anions outnumber electrons tenfold. The shift cancels in $D$ because both anions carry the same charge. A drift of 100 m/s adds about $6\times10^{-4}$ eV of directed collision energy, small beside $k_BT$. Stronger fields can heat the ions: if both the collision energies and the fine-structure levels correspond to 1000 K instead of 500 K, $K$ falls tenfold. The estimated fine-structure splitting of chlorine is also somewhat below the real one, roughly 0.11 eV, which would lower $D$ by less than 0.01 eV.

Real discharges do not satisfy the assumption that these two reactions alone set the ion densities. If they did, then at 500 K
\begin{equation}
\frac{n_{\mathrm{Cl^-}}}{n_{\mathrm{F^-}}}=K\,\frac{n_{\mathrm{Cl}}}{n_{\mathrm F}},
\end{equation}
and Cl$^-$ would match F$^-$ even with about a hundred times more F than Cl atoms. In a discharge, anions are also made by electron attachment to molecules and lost by recombination with positive ions and by detachment. These processes leave $D$ unchanged but can shift the anion ratio by an amount that this energy balance cannot predict. For your model, include the forward reaction as exothermic, take its rate coefficient from a measurement or a collision calculation, and obtain the reverse one from $K$ where a single temperature is a fair description. The numerical output below gives the individual contributions.

\section*{Values computed for the example and the checks}
\begin{verbatim}
Affinities: valence CCSD(T), MP2 basis correction
Ionization energies: valence MP2, triple zeta
ionization energy I: F 17.312, Cl 12.766 eV
affinity A, no relativity: F 3.448, Cl 3.666 eV
Mulliken electronegativity chi: F 10.380, Cl 8.216 eV
eta = I - A: F 13.864, Cl 9.099 eV
rms p radius in anion: F 78.692, Cl 119.701 pm
frozen p repulsion J-K: F 18.935, Cl 11.117 eV
frozen-orbital detachment: F 4.924, Cl 4.091 eV
relaxed HF affinity: F 1.195, Cl 2.381 eV
CCSD(T) triple-zeta affinity: F 3.312, Cl 3.506 eV
EOM-CCSD detachment: F 3.318, Cl 3.600 eV
scalar relativity change in A: F -0.012, Cl -0.018 eV
spin-orbit zeta, estimated: F 0.032, Cl 0.061 eV
fine-structure splitting: F 0.048, Cl 0.092 eV
final affinity A: F 3.420, Cl 3.618 eV
chi(F)-chi(Cl): 2.164 eV
[eta(F)-eta(Cl)]/2: 2.383 eV
Cl minus F, frozen orbitals: -0.833 eV
Cl minus F, relaxed HF: 1.186 eV
Cl minus F, CCSD(T) triple zeta: 0.194 eV
Cl minus F, basis corrected: 0.218 eV
Cl minus F, EOM-CCSD: 0.283 eV
scalar relativity change in D: -0.0058 eV
spin-orbit change in D: -0.0148 eV
FINAL energy released D: 0.198 eV
FINAL energy released D: 19.1 kJ/mol
T = 300 K: kT = 0.0259 eV, K_eq = 2.25e+03
T = 500 K: kT = 0.0431 eV, K_eq = 109
T = 1000 K: kT = 0.0862 eV, K_eq = 10.9
energy error considered: 0.03 eV
K_eq factor from it at 500 K: 2.01
masses: F 18.998, Cl 35.450 u
reverse threshold, Cl- on resting F: 0.567 eV
electron temperature: 3.0 eV
electron density: 1.0e+16 m^-3
Debye length: 129 micrometres
screening energy, cancels in D: 1.12e-05 eV
ion drift speed: 100 m/s
directed relative energy: 6.41e-04 eV
\end{verbatim}
